\section*{Direct ion flux at the floor centre of trenches and holes}

\section{Problem}

Ions from a plasma sheath fall on a wafer that carries a long trench and, elsewhere, a circular hole. Both have vertical walls, a flat floor and the aspect ratio
\begin{equation}
A=\frac{d}{w}=20 ,
\end{equation}
where $d$ is the depth, mask included, and $w$ is the trench width or the hole diameter. The $z$ axis points down into the wafer, and $x$ runs across the trench. The direction of an ion is described by its projected angles
\begin{equation}
\theta_x=\arctan\frac{v_x}{v_z},\qquad \theta_y=\arctan\frac{v_y}{v_z}.
\end{equation}
Among the ions that cross the mouth plane per unit time, these angles are independent Gaussian variables with zero mean and the same standard deviation $\sigma=0.025$ rad. The ion flux is uniform over the mouth, and the ions travel in straight lines.

Call an ion direct if it reaches the floor without touching a wall. Show that the direct flux at the floor centre, relative to the flux on an open flat surface, is about 0.68 in the trench and 0.39 in the hole. Explain the difference, and find how both fluxes fall with aspect ratio.

\section{Hints}

\begin{enumerate}
\item Stand at the floor centre and look up. Which directions lead back to the plasma?
\item Take all ions of one direction together. How does their flux through a horizontal plane change with depth?
\item Compare $1/(2A)$ with $\sigma$.
\item The trench restricts one projected angle and the hole restricts both. For the hole, use polar coordinates in the plane $(\theta_x,\theta_y)$.
\item To understand the difference, put a square hole between the two shapes.
\end{enumerate}

\section{Solution}

\subsection{From directions to flux}

Let $\Gamma_0$ be the ion flux on an open horizontal surface, and let
\begin{equation}
g(\theta_x,\theta_y)=\frac{1}{2\pi\sigma^2}
\exp\left(-\frac{\theta_x^2+\theta_y^2}{2\sigma^2}\right)
\end{equation}
be the fraction of this flux per unit $\theta_x$ and $\theta_y$. The Gaussian is so narrow that its tails may be continued to infinity. Because $g$ describes ions crossing a surface, it already contains the factor $v_z$ that separates a flux from a density, and no further cosine is needed.

Ions of one direction form a uniform parallel beam. In straight flight the beam is displaced sideways as it descends, but the number crossing a unit horizontal area per unit time does not change. A floor point therefore receives the full share $\Gamma_0\,g\,d\theta_x\,d\theta_y$ from a direction whose backward line leaves through the mouth, and nothing from a direction whose backward line meets a wall. The relative direct flux is
\begin{equation}
F=\int_{\rm open} g(\theta_x,\theta_y)\,d\theta_x\,d\theta_y .
\label{eq:def}
\end{equation}

The backward line from the floor centre crosses the mouth plane at
\begin{equation}
x_0=-d\tan\theta_x,\qquad y_0=-d\tan\theta_y .
\end{equation}
At height $h$ above the floor its sideways offset is the fraction $h/d$ of $(x_0,y_0)$. If $(x_0,y_0)$ lies inside the opening, so does every such point, because the openings are convex and contain the centre. It is therefore enough to test the crossing point at the mouth.

\subsection{Trench}

The trench is open when $|x_0|<w/2$, that is, when
\begin{equation}
|\tan\theta_x|<\frac{w}{2d}=\frac{1}{2A}.
\end{equation}
There is no condition on $\theta_y$, and its integral gives one. For small angles $\tan\theta_x\simeq\theta_x$. With $\alpha=1/(2A)$ and the substitution $u=\theta_x/(\sqrt2\,\sigma)$,
\begin{align}
F_{\rm t}&=\frac{1}{\sqrt{2\pi}\,\sigma}\int_{-\alpha}^{\alpha}
e^{-\theta_x^2/2\sigma^2}\,d\theta_x
=\frac{2}{\sqrt\pi}\int_0^{\alpha/(\sqrt2\sigma)}e^{-u^2}\,du \nonumber\\
&=\operatorname{erf}\left(\frac{\alpha}{\sqrt2\,\sigma}\right)
=\operatorname{erf}\left(\frac{1}{2\sqrt2\,A\sigma}\right).
\label{eq:trench}
\end{align}
Here $\alpha=1/40=0.025$ rad, which equals $\sigma$. The trench accepts the directions within one standard deviation:
\begin{equation}
F_{\rm t}=\operatorname{erf}(1/\sqrt2)=0.683 .
\end{equation}

\subsection{Circular hole}

The crossing point must now satisfy $x_0^2+y_0^2<(w/2)^2$, or
\begin{equation}
\tan^2\theta_x+\tan^2\theta_y<\alpha^2 .
\end{equation}
For small angles this is a disc of radius $\alpha$ in the plane of the projected angles. Put $\theta_x=\theta\cos\varphi$ and $\theta_y=\theta\sin\varphi$, so that $d\theta_x\,d\theta_y=\theta\,d\theta\,d\varphi$. The integral over $\varphi$ gives $2\pi$, and
\begin{align}
F_{\rm h}&=\int_0^\alpha\frac{\theta}{\sigma^2}\,e^{-\theta^2/2\sigma^2}\,d\theta
=\left[-e^{-\theta^2/2\sigma^2}\right]_0^\alpha \nonumber\\
&=1-e^{-\alpha^2/2\sigma^2}
=1-\exp\left(-\frac{1}{8A^2\sigma^2}\right).
\label{eq:hole}
\end{align}
With $\alpha=\sigma$,
\begin{equation}
F_{\rm h}=1-e^{-1/2}=0.393 .
\end{equation}
Here $\sigma$ is the width of one projected angle. The root-mean-square polar angle is $\sqrt2\,\sigma$, since the variances of $\theta_x$ and $\theta_y$ add, and it must not be inserted for $\sigma$.

Integrating \eqref{eq:def} numerically with the tangents kept gives 0.6826 and 0.3934. The small-angle step has changed each flux by about $10^{-4}$.

A forward calculation tests the backward argument. Two million ions were started uniformly over each mouth, and the direct arrivals near the floor centre were counted. The result was 0.680 for a strip one tenth of the trench width and 0.386 for a disc of one fifth of the hole radius. The counting noise is about 0.002 in each. The disc average also lies slightly below the centre value, because an acceptance disc that is off centre captures less of the Gaussian: the exact average over this disc is 0.3905, and the remaining gap of about 0.004 is two standard deviations of the counting noise.

\subsection{Why the hole receives less}

A square hole of side $w$ requires $|\theta_x|<\alpha$ and $|\theta_y|<\alpha$. The angles are independent, so the probabilities multiply:
\begin{equation}
F_{\rm sq}=F_{\rm t}^2=0.683^2=0.466 .
\end{equation}
This is the cost of closing the second direction. The circular hole has its acceptance disc inscribed in that square. It also loses the corners, which brings the flux down to 0.393.

The same product shows when a trench is long enough. For length $L$ the second factor is $\operatorname{erf}[(L/w)/(2\sqrt2A\sigma)]$. At $L=3w$ and the present $A\sigma=1/2$, the flux at the centre is 0.681, already close to the long-trench value. Near the trench ends this does not apply.

\subsection{Dependence on aspect ratio}

Both results depend on $A$ and $\sigma$ through the product $A\sigma$. With $\sigma$ held at 0.025 rad:

\begin{center}
\begin{tabular}{ccc}
$A$ & trench & hole\\
5 & 1.000 & 1.000\\
10 & 0.954 & 0.865\\
20 & 0.683 & 0.393\\
40 & 0.383 & 0.118\\
80 & 0.197 & 0.031
\end{tabular}
\end{center}

For $A\sigma\ll1$ the opening accepts nearly the whole beam, and the loss comes from the Gaussian tails. For $A\sigma\gg1$ the Gaussian is nearly constant over the small accepted range. Using $\operatorname{erf}(q)\simeq2q/\sqrt\pi$ and $1-e^{-q}\simeq q$ for small $q$,
\begin{equation}
F_{\rm t}\simeq\frac{1}{\sqrt{2\pi}\,A\sigma},\qquad
F_{\rm h}\simeq\frac{1}{8A^2\sigma^2}.
\end{equation}
The accepted range shrinks in one direction for the trench and in two for the hole. Between $A=40$ and $A=80$ the table indeed shows a fall by nearly two and nearly four.

\subsection{Setting the numbers beside a real etch}

Take deep chlorine-plasma etching of InP, as for photonic-crystal holes, as an illustration. Assume an opening of 200 nm, a depth of 4000 nm, an ion energy $E=200$ eV and a transverse ion temperature $k_BT=0.25$ eV (2900 K). With $\langle v_x^2\rangle=k_BT/M$ and $v_z^2\simeq2E/M$, where $M$ is the ion mass,
\begin{equation}
\sigma\simeq\sqrt{\frac{k_BT}{2E}}=\sqrt{\frac{0.25}{400}}=0.025\ {\rm rad}.
\end{equation}
A temperature four times higher doubles $\sigma$ and moves both fluxes to the row $A=40$. At 5 mTorr and 450 K, an assumed ion--neutral cross-section of 1 nm$^2$ gives a mean free path of 9.3 mm. In a sheath assumed to be 1 mm thick (somewhat generous, since the collisionless Child law for 200 V and 5 mA/cm$^2$ of chlorine ions gives 0.6 to 0.7 mm), $1-e^{-1/9.3}\simeq0.10$ of the ions collide. If none of these reached the floor centre directly, the fluxes would drop to 0.61 and 0.35. Inside the feature the collision probability is only $4\times10^{-4}$. The walls also attract the ions. At distance $s$ from a plane wall of relative permittivity $\varepsilon$ the image energy is
\begin{equation}
-\frac{e^2}{16\pi\varepsilon_0 s}\,\frac{\varepsilon-1}{\varepsilon+1}.
\end{equation}
Trajectories traced with $\varepsilon=12.5$ for InP lower the trench flux from 0.683 to about 0.645. This is an estimate: it adds the images of the two walls as if each stood alone, and it omits the field outside the mouth and the screening by free carriers, which strengthens the attraction somewhat in doped material; even metallic walls lower the flux only to 0.640. It also treats the mask as InP, although the paths to the centre pass closest to the wall near the mouth: with $\varepsilon=3.9$ over the top 500 nm the flux is 0.650. The hole was not treated. The second digit of 0.68 thus belongs to the straight-line model, not to a real trench. Real walls also reflect ions and may charge, as the variations below examine, and an etch rate depends on neutral species as well as on ion flux.

\section{Variation 1: reflecting walls}

\textbf{Question.} Each wall impact reflects the ion specularly with probability $R$ and otherwise removes it. What is the total flux at the floor centre for $R=0.5$ and for $R=1$?

\textbf{Solution.} Trace back from the centre again. In the trench, replace each reflection by a mirror image of the trench, so that the path becomes a straight line crossing walls at $|x|=w/2,\,3w/2,\ldots$ In the hole, the backward path stays in a vertical plane through the axis and meets the wall at normal incidence as seen from above, so the same count holds. With $\theta$ denoting $|\theta_x|$ in the trench and the polar angle in the hole, there are $n\geq1$ bounces when
\begin{equation}
2n-1<2A\tan\theta<2n+1 ,
\end{equation}
and none when $2A\tan\theta<1$. A bounce changes the sign of the sideways velocity but not its size. Since $g$ is even, the weight of the direction is unchanged. If $P_n$ is the Gaussian probability of the $n$th range, then
\begin{equation}
F(R)=\sum_{n\ge0}R^nP_n ,\qquad P_0=F(0).
\end{equation}
For $R=1$ the probabilities add to one, and the open-surface flux is restored in both shapes. The missing direct flux has then been redirected, not lost.

For $R=0.5$, first suppose that every ion which is not direct bounces once:
\begin{align}
\text{trench:}\quad &0.683+0.5\,(1-0.683)=0.841,\\
\text{hole:}\quad &0.393+0.5\,(1-0.393)=0.697 .
\end{align}
In the hole a fraction $e^{-9/2}=0.011$ bounces at least twice. Nearly all of it bounces exactly twice and counts with weight 0.25 instead of 0.5, which removes 0.003 and leaves 0.694. In the trench the correction is below 0.001. The forward calculation, now with every bounce followed, gave 0.839 and 0.688 in the same central regions.

At $R=0.5$ reflection changes the trench flux by 0.16, more than the collisions or the image attraction estimated above. In the trench, the ions that reach the centre after a bounce strike at grazing angles, mostly between 1.4 and 3.5 degrees from the wall in straight flight, so a smooth wall may reflect well; the value 0.5 is an illustration and not a property of InP. Reflection also weakens the contrast between the shapes: the ratio of hole to trench rises from 0.58 for direct ions to 0.83 in total. The count above assumes smooth, vertical walls, and even a slight taper changes it. If the trench walls lean inward by only $0.1\sigma$, or 0.14 degrees, the floor is one tenth narrower than the mouth. At $R=1$ the same ions then land on less area, and the flux rises from 1 to about 1.11.

\section{Variation 2: a charged trench}

\textbf{Question.} A voltage $U$ between the two trench walls produces a uniform sideways field over the whole depth. Which voltage shifts the landing point by half a width, and what is then the direct flux at the centre?

\textbf{Solution.} The force on a singly charged ion is $eU/w$, and the flight lasts $d/v_z$. With $Mv_z^2=2E$, the shift is
\begin{equation}
c=\frac12\,\frac{eU}{Mw}\,\frac{d^2}{v_z^2}=\frac{eU\,d^2}{4Ew}.
\end{equation}
Setting $c=w/2$ gives
\begin{equation}
U_{1/2}=\frac{2E}{eA^2}=\frac{2\times200}{20^2}\ {\rm V}=1.0\ {\rm V}.
\end{equation}
One volt matters to a 200 eV ion because the sideways kinetic energy is small and the flight path is long.

An ion that enters at $x_0$ with small angle $\theta_x$ lands at $x_0+d\theta_x+c$. To land at the centre it needs $x_0=-(d\theta_x+c)$, and at the fraction $\zeta$ of the depth it is then at
\begin{equation}
x(\zeta)=(1-\zeta)(x_0-c\,\zeta).
\end{equation}
For $0\le c\le w/2$ and $|x_0|<w/2$ this obeys $|x|\le(w/2)(1-\zeta)(1+\zeta)\le w/2$, so the path clears the walls. The condition is again set at the mouth, $|d\theta_x+c|<w/2$. All ions of one entrance angle are shifted equally, so their flux per horizontal area is unchanged. With $\sigma d=100$ nm $=w/2$ and $\delta=2c/w=U/U_{1/2}$,
\begin{equation}
F=\frac12\left[\operatorname{erf}\frac{1+\delta}{\sqrt2}
+\operatorname{erf}\frac{1-\delta}{\sqrt2}\right],\qquad 0\le\delta\le1 .
\end{equation}
At 1 V this is $\tfrac12\operatorname{erf}(\sqrt2)=0.477$. At 0.1 V it is 0.680, hardly below 0.683. The terms linear in $\delta$ cancel: what the acceptance window loses on one side it gains on the other, to first order.

Can InP walls hold such a voltage? For n-type material with $10^{18}$ electrons per cm$^3$ and a mobility of 2000 cm$^2$/Vs, the conductivity is 320 S/cm. An ion current of 5 mA/cm$^2$ flowing through 4000 nm of it drops
\begin{equation}
\frac{(5\times10^{-3}\ {\rm A/cm^2})(4\times10^{-4}\ {\rm cm})}{320\ {\rm S/cm}}
\simeq6\times10^{-9}\ {\rm V}.
\end{equation}
The doped bulk therefore does not sustain the charging. This estimate does not cover an insulating mask, a depleted surface layer or semi-insulating InP, where a voltage of order one volt would have to be excluded separately. Most of the values quoted in this sheet appear in the numerical output that follows.

\section*{Computed values}
\begin{verbatim}
opening width or diameter: 200 nm
depth: 4000 nm
aspect ratio: 20.0
ion energy: 200 eV
transverse ion temperature: 0.25 eV
same temperature: 2901 K
projected-angle deviation, formula: 0.02500 rad
projected-angle deviation, sampled: 0.02498 rad
same deviation: 1.432 degree
acceptance half-angle: 0.024995 rad
trench direct flux, formula: 0.68269 (relative)
trench direct flux, exact tangent: 0.68259 (relative)
trench direct flux, Monte Carlo: 0.680 (relative)
hole direct flux, formula: 0.39347 (relative)
hole direct flux, exact tangent: 0.39337 (relative)
hole direct flux, Monte Carlo: 0.386 (relative)
hole/trench flux ratio: 0.576
square-hole direct flux: 0.4661 (relative)
rectangle, length 3 widths: 0.6808 (relative)
aspect 5: trench 0.9999, hole 0.9997 (relative)
aspect 10: trench 0.9545, hole 0.8647 (relative)
aspect 20: trench 0.6827, hole 0.3935 (relative)
aspect 40: trench 0.3829, hole 0.1175 (relative)
aspect 80: trench 0.1974, hole 0.0308 (relative)
reflectivity 0.5, trench total: 0.841, MC 0.839
reflectivity 0.5, hole total: 0.694, MC 0.688
reflectivity 1, trench total: 1.000, MC 0.999
reflectivity 1, hole total: 1.000, MC 0.996
gas pressure: 5.0 mTorr
gas temperature: 450 K
ion-neutral cross-section: 1.0 nm^2
ion mean free path: 9.32 mm
sheath thickness: 1.0 mm
fraction collided in sheath: 0.102
trench flux if all collided ions are lost: 0.613
hole flux if all collided ions are lost: 0.353
fraction collided inside feature: 4.3e-04
voltage shifting landing by half a width: 1.00 V
trench flux with 0.1 V across it: 0.6803
trench flux with 1 V across it: 0.4772
ion current density: 5.0 mA/cm^2
InP carrier density: 1.0e+18 cm^-3
InP electron mobility: 2000 cm^2/Vs
InP conductivity: 320 S/cm
ohmic voltage over the depth: 6.2e-09 V
InP relative permittivity: 12.5
trench flux with image attraction: 0.645 (relative)
\end{verbatim}
